# The Jones Spectrum and Its Rise toward the Electron Energy

**Q.** An ultrarelativistic electron crosses a gas of photons that come from all sides. You propose to treat every collision as head-on. Isotropic and head-on look like contradictory assumptions.

**A.** They refer to different frames. In the laboratory the photons are isotropic, with number density $n$ and a single energy $\varepsilon$. The electron has energy $E=\gamma mc^2$ and speed $\beta c$, with $\gamma\gg1$. Let $\theta$ be the angle between a photon's direction of motion and the electron velocity, and $\mu=\cos\theta$. In the electron rest frame, marked by a prime, aberration gives

$$\cos\theta'=\frac{\mu-\beta}{1-\beta\mu},\qquad \sin\theta'=\frac{\sin\theta}{\gamma(1-\beta\mu)} .$$

For $\beta\to1$ the cosine tends to $-1$. The photon misses the exactly opposed direction by a small angle

$$\delta=\pi-\theta'\simeq\frac1\gamma\,\frac{\sin\theta}{1-\cos\theta}=\frac{\cot(\theta/2)}{\gamma}.$$

The head-on approximation sets $\delta=0$. It fails for photons that run along with the electron within $\theta\lesssim1/\gamma$. These are a fraction of order $1/\gamma^2$ of the gas, and their collision rate carries a further factor of order $1/\gamma^2$.

**Q.** Where does that further factor come from?

**A.** From the collision rate. Photons in a small range of directions have density $dn=n\,d\mu/2$. The phase-space density and $d^3p/\varepsilon$ are both Lorentz invariant, so $dn/\varepsilon$ is invariant, and the density transforms like the photon energy: $dn'=\gamma(1-\beta\mu)\,dn$. In the rest frame the rate is $c\,\sigma\,dn'$ per unit proper time, and $dt'=dt/\gamma$. The laboratory rate is therefore

$$\frac{dN}{dt}=c\,(1-\beta\mu)\,\sigma\,dn .$$

The cross section $\sigma$ is evaluated at the rest-frame photon energy, which in units of $mc^2$ is

$$k=\frac{\gamma\varepsilon(1-\beta\mu)}{mc^2}\simeq\frac{\Gamma}{4}(1-\mu),\qquad \Gamma=\frac{4\gamma\varepsilon}{mc^2}.$$

Thus $k$ runs from $0$ to $\Gamma/2$, and $\Gamma$ tells whether recoil matters: $\Gamma\ll1$ is the Thomson regime, $\Gamma\gg1$ the Klein-Nishina regime.

**Q.** The scattered photon must still be carried back to the laboratory. Does its energy depend on the incident direction in a complicated way?

**A.** The Compton relation makes it simple. Let $\chi$ be the scattering angle in the rest frame, $s=1-\cos\chi$, and $k_1$ the scattered energy there in units of $mc^2$. The incident photon moves opposite to the boost axis, so the scattered one makes an angle $\theta_1'$ with that axis where $\cos\theta_1'=-\cos\chi$. The boost gives the laboratory energy

$$\varepsilon_1=\gamma k_1mc^2(1+\beta\cos\theta_1')\simeq\gamma mc^2\,k_1s .$$

Define $x=\varepsilon_1/E$, so that $x=k_1s$. The Compton relation is $1/k_1-1/k=s$. Multiplying it by $k_1$ gives

$$x=k_1s=1-\frac{k_1}{k}.$$

The fraction of the electron energy given to the photon in the laboratory equals the fraction of its energy that the photon loses in the rest frame.

**Q.** Then you need the cross section as a function of $x$, not of angle.

**A.** Yes. Putting $k_1=k(1-x)$ into $x=k_1s$ gives

$$s=\frac{x}{k(1-x)},\qquad \frac{ds}{dx}=\frac{1}{k(1-x)^2}.$$

For unpolarized particles at tree level the Klein-Nishina formula, with classical electron radius $r_e$, reads

$$\frac{d\sigma}{d\Omega}=\frac{r_e^2}{2}\left(\frac{k_1}{k}\right)^2\left[\frac{k_1}{k}+\frac{k}{k_1}-\sin^2\chi\right].$$

Integration over azimuth gives $d\Omega=2\pi\,ds$. The factor $(k_1/k)^2=(1-x)^2$ cancels the one in $ds/dx$. In the bracket,

$$(1-x)+\frac1{1-x}=2+\frac{x^2}{1-x},\qquad \sin^2\chi=(1-\cos\chi)(1+\cos\chi)=s(2-s).$$

Therefore

$$\frac{d\sigma}{dx}=\frac{\pi r_e^2}{k}\left[2+\frac{x^2}{1-x}-2s+s^2\right].$$

Since $s\le2$, a photon can reach a given $x$ if $k\ge x/[2(1-x)]$.

**Q.** Now average over the isotropic gas, and keep the factors visible.

**A.** From $k=\Gamma(1-\mu)/4$ we have $1-\mu=4k/\Gamma$ and $|d\mu|=4\,dk/\Gamma$. Hence

$$\frac{dN}{dt\,dx}=\frac{cn}{2}\int(1-\mu)\frac{d\sigma}{dx}\,d\mu=\frac{8cn}{\Gamma^2}\int_{\Gamma q/2}^{\Gamma/2}k\,\frac{d\sigma}{dx}\,dk,\qquad q=\frac{x}{\Gamma(1-x)} .$$

The lower limit is the kinematic bound just found, written with $q$. In the same notation $s=\Gamma q/k$. The factor $k$ cancels the $1/k$ in $d\sigma/dx$, and at fixed $x$ the integral has three pieces:

$$\int_{\Gamma q/2}^{\Gamma/2}\left(2+\frac{x^2}{1-x}\right)dk=\Gamma(1-q)\left[1+\frac{x^2}{2(1-x)}\right],$$

$$-2\Gamma q\int_{\Gamma q/2}^{\Gamma/2}\frac{dk}{k}=2\Gamma q\ln q,$$

$$\Gamma^2q^2\int_{\Gamma q/2}^{\Gamma/2}\frac{dk}{k^2}=\Gamma^2q^2\left(\frac{2}{\Gamma q}-\frac2\Gamma\right)=2\Gamma q(1-q).$$

Solving the definition of $q$ for $x$ gives $x=\Gamma q/(1+\Gamma q)$ and $1-x=1/(1+\Gamma q)$, so $x^2/(1-x)=(\Gamma q)^2/(1+\Gamma q)$. Adding the pieces and using $8\pi r_e^2=3\sigma_T$, where $\sigma_T$ is the Thomson cross section, we obtain the Jones spectrum:

$$\frac{dN}{dt\,dx}=\frac{3\sigma_Tcn}{\Gamma}F,$$

$$F=2q\ln q+(1+2q)(1-q)+\frac{1-q}{2}\,\frac{(\Gamma q)^2}{1+\Gamma q}.$$

The range $0<q<1$ corresponds to $0<x<\Gamma/(1+\Gamma)$.

**Q.** Before you go to large $\Gamma$, does this reproduce Thomson scattering?

**A.** For $\Gamma\ll1$ the last term of $F$ is of order $\Gamma^2$ and $x\simeq\Gamma q$. What remains is $F_0=1+q-2q^2+2q\ln q$, with

$$\int_0^1F_0\,dq=1+\frac12-\frac23-\frac12=\frac13,\qquad \int_0^1qF_0\,dq=\frac12+\frac13-\frac12-\frac29=\frac19 .$$

The total rate is $(3\sigma_Tcn/\Gamma)(\Gamma/3)=\sigma_Tcn$. The mean of $q$ is $1/3$, so $\langle x\rangle=\Gamma/3$ and $\langle\varepsilon_1\rangle=\tfrac43\gamma^2\varepsilon$.

The first recoil correction comes from $dx=\Gamma\,dq/(1+\Gamma q)^2\simeq\Gamma(1-2\Gamma q)\,dq$. It multiplies the rate by $1-2\Gamma\langle q\rangle=1-2\Gamma/3$.

In this limit the photons do not pile up near the upper edge, as they will at large $\Gamma$. The slope $F_0'=2\ln q+3-4q$ is largest at $q=\tfrac12$, where it equals $1-2\ln2\approx-0.39$. It is negative throughout, so the spectrum falls from its low-energy end to zero at the edge.

**Q.** Why should strong recoil reverse that? I would expect it to make scattering less effective.

**A.** It makes scattering less frequent, but each wide-angle event then transfers nearly all of the electron's energy. For $ks\gg1$ the Compton relation gives $k_1\simeq1/s$: the scattered photon's rest-frame energy no longer depends on the incident energy. The boost multiplies it by $\gamma s$, and the product is $\varepsilon_1\simeq\gamma mc^2$ whatever the angle. Different angles thus lead to nearly the same laboratory energy, the electron energy itself.

In the formula, fix $x<1$ and let $\Gamma\to\infty$. Then $q\to0$ and

$$F\to1+\frac{x^2}{2(1-x)} .$$

This grows as $x$ approaches 1. In the range $1/\Gamma\ll1-x\ll1$ it behaves as $1/[2(1-x)]$.

**Q.** That expression diverges at $x=1$. Is the pile-up only the product of a limit taken too far?

**A.** The divergence is, but the rise is not. The limit assumed $q\ll1$, which fails when $1-x$ is comparable with $1/\Gamma$. There one must hold $q$ fixed instead. The difference $\Gamma q-(\Gamma q)^2/(1+\Gamma q)=\Gamma q/(1+\Gamma q)$ is less than 1, and the first two terms of $F$ are bounded, so

$$\frac F\Gamma\to\frac{q(1-q)}2$$

uniformly in $q$. The maximum is at $q=\tfrac12$, where $F\simeq\Gamma/8$. Hence

$$1-x_{\rm peak}\simeq\frac2\Gamma,\qquad \left.\frac{dN}{dt\,dx}\right|_{\rm peak}\simeq\frac38\sigma_Tcn .$$

The peak height tends to a constant, while the low-energy level $3\sigma_Tcn/\Gamma$ sinks. The factor $1-q$ then brings the spectrum to zero at the edge.

At moderate $\Gamma$ the two ends compete. Maximizing $F$ numerically near the edge and solving for the $\Gamma$ at which this maximum equals $F(x\to0)=1$ gives $\Gamma\approx7.10$. Above this value the upper peak is the higher one.

**Q.** A high peak can be very narrow. Do most photons actually lie near the electron energy?

**A.** That needs the total number. Change variable from $x$ to $q$ with $dx=\Gamma\,dq/(1+\Gamma q)^2$. The weight $\Gamma/(1+\Gamma q)^2$ has an integral that tends to 1 and is concentrated at $q\sim1/\Gamma$. The first two terms of $F$ equal 1 at $q=0$, so they contribute 1. In the last term put $u=\Gamma q$:

$$\frac12\int_0^\Gamma\frac{u^2}{(1+u)^3}\left(1-\frac u\Gamma\right)du .$$

With $u^2=(1+u)^2-2(1+u)+1$, the part without $u/\Gamma$ integrates to $\ln\Gamma-2+\tfrac12$ inside the prefactor. In the other part $u^3/(1+u)^3$ tends to 1 over most of the range, so it contributes $-1$. The last term gives $\tfrac12(\ln\Gamma-\tfrac52)$, and altogether

$$\int F\,dx\to\frac12\left(\ln\Gamma-\frac12\right),\qquad \frac{dN}{dt}\to\frac{3\sigma_Tcn}{2\Gamma}\left(\ln\Gamma-\frac12\right).$$

The part below a fixed $a<1$ stays finite. Using $x^2/(1-x)=1/(1-x)-1-x$,

$$\int_0^a\left[1+\frac{x^2}{2(1-x)}\right]dx=\frac a2-\frac{a^2}4-\frac12\ln(1-a).$$

Its share of the total vanishes as $1/\ln\Gamma$. In this sense the photons do pile up at the electron energy: the share above any fixed $a<1$ tends to 1.

**Q.** Logarithms are slow. How slow is this one?

**A.** Numerical quadrature of the Jones spectrum gives these shares above $x=0.9$:

| $\Gamma$ | share above $0.9$ |
|---|---|
| $10^2$ | 0.349 |
| $10^4$ | 0.679 |
| $10^6$ | 0.790 |
| $10^8$ | 0.844 |

The reason is visible in the form $1/[2(1-x)]$. The number of photons per unit of $\ln[1/(1-x)]$ is constant, $3\sigma_Tcn/(2\Gamma)$, for $1/\Gamma\ll1-x\ll1$. Each decade of $1-x$ in that range holds the same number. The peak region, with width of order $1/\Gamma$ and fixed height, therefore holds a share of order $1/\ln\Gamma$. The pile-up is a rise toward the edge, not a narrow line containing nearly all photons.

The mean follows in the same way. The function $(1-x)F$ stays bounded as $\Gamma$ grows, so its limit may be integrated directly:

$$\int(1-x)F\,dx\to\int_0^1\left[(1-x)+\frac{x^2}2\right]dx=\frac23,\qquad 1-\langle x\rangle\to\frac{4}{3(\ln\Gamma-\frac12)} .$$

**Q.** The peak lies within $2/\Gamma$ of $x=1$. Could the angle $\delta$ that you dropped wash it out?

**A.** It could if the gas photons were too energetic. Restoring $\delta$ to first order gives $\cos\theta_1'\simeq-\cos\chi+\delta\sin\chi\cos\phi$, where $\phi$ is the azimuth of scattering. Since $\sin\chi/(1-\cos\chi)=\cot(\chi/2)$, the shift in $x$ is

$$\Delta x\simeq\frac x\gamma\cot\frac\theta2\cot\frac\chi2\cos\phi .$$

Let $t=2k/\Gamma=\sin^2(\theta/2)$. From $s=\Gamma q/k=2q/t$ follows $\sin^2(\chi/2)=q/t$. Then

$$\cot^2\frac\theta2\cot^2\frac\chi2=\frac{(1-t)(t-q)}{tq}=\frac{1+q-t-q/t}{q}\le\frac{(1-\sqrt q)^2}{q},$$

because $t+q/t\ge2\sqrt q$. With $x/(1-x)=\Gamma q$, the shift relative to the distance from $x=1$ obeys

$$\frac{|\Delta x|}{1-x}\lesssim\frac{\Gamma}{\gamma}\sqrt q\,(1-\sqrt q)\le\frac{\Gamma}{4\gamma}=\frac{\varepsilon}{mc^2}.$$

So the peak is resolved if $\varepsilon\ll mc^2$. At the other end, $|\Delta x|/x\lesssim(1-\sqrt q)/(\gamma\sqrt q)$ is small if $q\gg1/\gamma^2$, which means $\varepsilon_1\gg4\varepsilon$. The spectrum should not be used for photons that gain little energy.

**Q.** Those are bounds on single events. What happens to the spectrum?

**A.** The first-order shift averages to zero over $\phi$, so a smooth spectrum changes at second order. To measure the effect, I sampled 1.5 million collisions with the full boosts and all incident angles, and sorted them into ten bins bounded by $q=(j/10)^2$, $j=0,\dots,10$. Events outside the Jones range went into the end bins. The deviation is the sum of absolute differences between the binned rates, divided by the total Jones rate.

For $\gamma=10^4$ it is 0.15 to 0.17 percent at $\Gamma=0.1$, 1 and 100, which is about the size of the sampling scatter. For $\Gamma=100$ and $\gamma=50$, where $\varepsilon=0.5\,mc^2$, it is 2.5 percent. The bins are wide, so this number does not show shifts within a bin. For $\Gamma=1$ and $\gamma=2$, where the electron is not ultrarelativistic, it is 34 percent.

**Q.** Give me a case with actual energies.

**A.** Take round model parameters: $\varepsilon=10$ eV and $n=10^{12}\ \mathrm{m^{-3}}$. With $\sigma_T=6.652\times10^{-29}\ \mathrm{m^2}$, the Thomson rate is $nc\sigma_T=1.994\times10^{-8}\ \mathrm{s^{-1}}$. The electron rest energy is $510\,999$ eV. Integrals over the spectrum are done by numerical quadrature.

For $E=1$ GeV, $\gamma=10^9/510\,999=1957$ and

$$\Gamma=\frac{4\times1957\times10}{510\,999}=0.153 .$$

The edge is at $x=0.153/1.153=0.133$. The rate is $0.911\,nc\sigma_T$, while the first-order estimate is $1-\tfrac23(0.153)=0.898$. The mean photon energy is 0.0449 GeV, about 12 percent below the Thomson value $\tfrac43\gamma^2\varepsilon=0.0511$ GeV. Recoil is already noticeable, but the spectrum still falls steadily with $x$.

For $E=1$ TeV both $\gamma$ and $\Gamma$ are a thousand times larger: $\gamma=1.957\times10^6$ and $\Gamma=153.2$. The edge is at $x=153.2/154.2=0.9935$. The rate drops to

$$0.04315\times1.994\times10^{-8}\ \mathrm{s^{-1}}=8.6\times10^{-10}\ \mathrm{s^{-1}} .$$

Numerical maximization puts the peak at $x=0.9871$, a photon energy of 987 GeV; the estimate $1-2/\Gamma$ gives 0.9869. The peak density is $0.376\,nc\sigma_T$, close to the limiting $\tfrac38$.

**Q.** And between the low-energy end and the peak?

**A.** The values of $F$ at $\Gamma=153.2$, beside the fixed-$x$ limit, are:

| $x$ | $F$ | limit |
|---|---|---|
| 0.10 | 0.996 | 1.006 |
| 0.50 | 1.189 | 1.250 |
| 0.90 | 4.53 | 5.05 |
| 0.98 | 16.7 | 25.0 |

At $x=0.1$, $F$ is slightly below 1. There $q=0.1/(153.2\times0.9)=7.3\times10^{-4}$, and the term $2q\ln q=-0.0105$ outweighs the small positive terms. At $x=0.98$, $q=0.98/(153.2\times0.02)=0.32$ is no longer small, and the factor $1-q=0.68$ accounts for most of the gap.

**Q.** Then a typical scattered photon has 987 GeV?

**A.** No, that is the most probable energy per unit interval of energy. The median is 839 GeV and the mean 714 GeV. About 76 percent of the photons lie above $x=0.5$, and 40 percent above $x=0.9$. The asymptotic formulas give a rate of $0.0444\,nc\sigma_T$, 3 percent above the quadrature value, and a mean $x$ of 0.706 against 0.714.

An electron that emits a photon at the peak keeps about $1-0.987=0.013$ of its energy, or 13 GeV. An electron that starts at 1 TeV therefore loses most of its energy in a few large, random steps, and a smooth average loss describes an individual electron poorly. The spectrum derived here is that of the first scattering by an electron of given energy.

**Q.** Is anything else left out at such energies?

**A.** Yes, and pair production matters in two ways. The first is a collision of higher order in the fine-structure constant $\alpha$, which opens at a definite energy. The squared centre-of-mass energy of electron and photon is $m^2c^4(1+2k)$, and producing an additional electron-positron pair needs at least $(3mc^2)^2$, hence $k\ge4$. At 1 TeV, $k$ reaches $\Gamma/2\approx77$, so this channel is open. Higher order does not mean negligible: the Compton cross section falls roughly as $(\ln k)/k$, while the pair cross section grows logarithmically. With its standard high-energy form, $\alpha r_e^2\left[\tfrac{28}{9}\ln(2k)-\tfrac{218}{27}\right]$, the two rates averaged over the gas become equal at $\Gamma$ of order $10^3$. At $\Gamma=153$ the pair rate is already about a tenth of the Compton rate. The rates given above, including the one at 1 TeV, therefore count Compton collisions alone, and for $\Gamma$ beyond $10^3$ these are the minority of the electron's collisions.

The second is absorption. A scattered photon can meet another gas photon and turn into an electron-positron pair. In a head-on collision this requires $\varepsilon_1\varepsilon\ge(mc^2)^2$, or $\varepsilon_1\ge26$ GeV for $\varepsilon=10$ eV. The Jones spectrum counts single Compton scatterings at tree level and gives the photons as they are produced, before any absorption.
